**Composition and surface tension of an evaporating isopropanol–water rinse**

The program follows the isopropanol mole fraction $x$ and surface tension $\sigma$ as the fraction $n/n_0$ of liquid molecules remaining decreases. It asserts that the Rayleigh integral agrees with explicit removal of small equilibrium-vapour parcels, and that the azeotrope coincides with the maximum total pressure. It also asserts the activity coefficients, liquid stability, both limiting composition laws, and the surface tension and its slope by separate numerical calculations. With rough parameters at 298 K, a liquid starting at $x=0.40$, on the water side of the azeotrope at $x=0.658$, doubles its tension when $n/n_0=0.234$. Parcel removal with diffusive fluxes confirms that open air has different boundaries: from the same start, the liquid becomes richer in isopropanol in dry still air but richer in water at 45% humidity. The output also gives estimates for meniscus curvature, cooling, bulk vapour flow and liquid mixing.

## Numerical check

```python
"""
Result under test: a well-mixed isopropanol(1)-water(2) liquid on the water
side of its azeotrope loses equilibrium vapour richer in isopropanol than
itself, so it becomes water-rich and its surface tension rises.
  x, y     isopropanol mole fraction in liquid and in equilibrium vapour
  A, B     limiting ln(activity coefficients) of isopropanol and water (van Laar)
  P1, P2   pure vapour pressures; alpha = (y/(1-y)) / (x/(1-x))
  n/n0     fraction of the liquid molecules remaining
  sigma    surface tension from an ideal surface monolayer
In diffusion through still air the escaping composition is not y; this is
treated separately. All material parameters are rough typical values.
Units: Torr, K, nm, mN/m. One mN/m times one nm^2 equals 1e-21 J.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

T = 298.0
A, B = 2.4, 1.1
P1, P2 = 45.0, 24.0
sigma1, sigma2 = 21.0, 72.0
area1, area2 = 0.30, 0.10
vol1, vol2 = 0.127, 0.030
mass1, mass2 = 60.1, 18.0
D1, D2 = 0.10, 0.25             # gas diffusion coefficients, cm^2/s
x_start = 0.40
gap = 20.0
humidity = 0.45
kT = const.k * T * 1e21         # mN/m nm^2
torr = const.atm / 760.0


def gammas(x):
    s = A * x + B * (1 - x)
    return np.exp(A * (B * (1 - x) / s)**2), np.exp(B * (A * x / s)**2)


def pressures(x):
    g1, g2 = gammas(x)
    return x * g1 * P1, (1 - x) * g2 * P2


def alpha(x):
    g1, g2 = gammas(x)
    return g1 * P1 / (g2 * P2)


def nonideality(x):
    return 2 * x * (1 - x) * A**2 * B**2 / (A * x + B * (1 - x))**3


def equilibrium_vapour(x):
    p1, p2 = pressures(x)
    return p1 / (p1 + p2)


def diffusive_vapour(x, rh):
    p1, p2 = pressures(x)
    j1, j2 = D1 * p1, D2 * (p2 - rh * P2)
    return j1 / (j1 + j2)


def remove_parcels(x0, fraction, escaping=equilibrium_vapour, steps=20000):
    """Explicit molecule bookkeeping, removing one small parcel at a time."""
    n1, n2 = x0, 1 - x0
    loss = 1 - fraction**(1 / steps)
    for _ in range(steps):
        total = n1 + n2
        z = escaping(n1 / total)
        n1 -= z * loss * total
        n2 -= (1 - z) * loss * total
    return n1 / (n1 + n2)


def logit(x):
    return np.log(x / (1 - x))


def from_logit(u):
    return 1 / (1 + np.exp(-u))


def log_remaining(u):
    def integrand(v):
        x = from_logit(v)
        return x + 1 / (alpha(x) - 1)
    return quad(integrand, logit(x_start), u, epsabs=1e-10, limit=200)[0]


def rayleigh_x(fraction):
    if fraction == 1:
        return x_start
    u = brentq(lambda v: log_remaining(v) - np.log(fraction),
               -60, logit(x_start))
    return from_logit(u)


def tension(x):
    g1, g2 = gammas(x)
    a1, a2 = x * g1, (1 - x) * g2

    def closure(s):
        return (a1 * np.exp((s - sigma1) * area1 / kT)
                + a2 * np.exp((s - sigma2) * area2 / kT) - 1)
    return brentq(closure, sigma1 - 5, sigma2 + 1, xtol=1e-11)


def surface_fraction(x):
    return x * gammas(x)[0] * np.exp((tension(x) - sigma1) * area1 / kT)


def boundary(factor):
    return brentq(lambda x: alpha(x) * factor - 1, 0.001, 0.9999)


# Activity coefficients from derivatives of the extensive excess free energy.
def excess(n1, n2):
    return A * B * n1 * n2 / (A * n1 + B * n2)


step = 1e-5
for x in (0.05, 0.3, 0.7, 0.95):
    d1 = (excess(x + step, 1 - x) - excess(x - step, 1 - x)) / (2 * step)
    d2 = (excess(x, 1 - x + step) - excess(x, 1 - x - step)) / (2 * step)
    assert np.allclose([d1, d2], np.log(gammas(x)), atol=1e-7)
    slope = (np.log(alpha(x + step)) - np.log(alpha(x - step))) / (2 * step)
    assert abs(slope + nonideality(x) / (x * (1 - x))) < 1e-6


# Stability from curvature of the mixing free energy, and one azeotrope.
def mixing(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x) + excess(x, 1 - x)


grid = np.linspace(0.01, 0.99, 197)
d = 1e-4
curvature = (mixing(grid + d) - 2 * mixing(grid) + mixing(grid - d)) / d**2
assert np.all(curvature > 0)
assert np.allclose(curvature * grid * (1 - grid), 1 - nonideality(grid),
                   atol=2e-4)
assert np.all(np.diff(alpha(grid)) < 0)
x_az = boundary(1.0)
peak = minimize_scalar(lambda x: -sum(pressures(x)), bounds=(0.1, 0.99),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.x - x_az) < 1e-5

# Rayleigh integral against finite vapour parcels.
for fraction in (0.5, 0.25):
    assert abs(remove_parcels(x_start, fraction) - rayleigh_x(fraction)) < 2e-4
assert remove_parcels(0.80, 0.5) > 0.80

# Departure from the azeotrope on both sides, and the nearly pure water limit.
growth = nonideality(x_az)
for offset in (-1e-3, 1e-3):
    ratio = (remove_parcels(x_az + offset, 0.5) - x_az) / offset
    assert abs(ratio / 2**growth - 1) < 0.01
alpha0 = P1 * np.exp(A) / P2
late = np.log(remove_parcels(1e-6, 0.9) / 1e-6) / np.log(0.9)
assert abs(late / (alpha0 - 1) - 1) < 1e-3


# Surface tension from direct minimization of free energy per area.
def minimized_tension(x):
    g1, g2 = gammas(x)

    def energy_per_area(xs):
        e1 = sigma1 * area1 + kT * np.log(xs / (x * g1))
        e2 = sigma2 * area2 + kT * np.log((1 - xs) / ((1 - x) * g2))
        return (xs * e1 + (1 - xs) * e2) / (xs * area1 + (1 - xs) * area2)
    return minimize_scalar(energy_per_area, bounds=(1e-10, 1 - 1e-10),
                           method="bounded", options={"xatol": 1e-10}).fun


for x in (0.01, 0.1, 0.4, 0.8):
    assert abs(minimized_tension(x) - tension(x)) < 1e-6
    xs = surface_fraction(x)
    mean_area = xs * area1 + (1 - xs) * area2
    slope = (tension(x + step) - tension(x - step)) / (2 * step)
    predicted = -kT * (xs - x) * (1 - nonideality(x)) / (
        x * (1 - x) * mean_area)
    assert abs(slope / predicted - 1) < 1e-4
surface_drive = (sigma2 - sigma1) * area2 / kT
assert surface_drive > B and area1 >= area2
assert np.all(np.diff([tension(x) for x in grid]) < 0)

# Open-air boundaries tested by parcel removal.
x_dry = boundary(D1 / D2)
for offset in (-0.02, 0.02):
    end = remove_parcels(x_dry + offset, 0.8,
                         lambda x: diffusive_vapour(x, 0.0), 4000)
    assert (end - x_dry - offset) * offset > 0
g1, g2 = gammas(x_start)
rh_critical = (1 - x_start) * (g2 - D1 * P1 / (D2 * P2) * g1)
for offset in (-0.02, 0.02):
    end = remove_parcels(x_start, 0.95,
                         lambda x: diffusive_vapour(x, rh_critical + offset),
                         4000)
    assert (end - x_start) * offset < 0
air_dry = remove_parcels(x_start, 0.3, lambda x: diffusive_vapour(x, 0.0))
air_humid = remove_parcels(x_start, 0.3,
                           lambda x: diffusive_vapour(x, humidity))
assert air_dry > x_start > air_humid

# Worked example.
s_start = tension(x_start)
x_double = brentq(lambda x: tension(x) - 2 * s_start, 1e-7, x_start)
n_double = np.exp(log_remaining(logit(x_double)))


def volume_left(fraction, x):
    return fraction * (x * vol1 + (1 - x) * vol2) / (
        x_start * vol1 + (1 - x_start) * vol2)


def weight_percent(x):
    return 100 * x * mass1 / (x * mass1 + (1 - x) * mass2)


to_mev = 1e-3 * 1e-20 / const.e * 1e3     # mN/m to meV/angstrom^2
p1, p2 = pressures(x_start)
print(f"Inputs: T {T:.0f} K; A {A}, B {B}; P1 {P1:.0f}, P2 {P2:.0f} Torr")
print(f"Pure tensions: {sigma1:.0f}, {sigma2:.0f} mN/m")
print(f"Molecular areas: {area1:.2f}, {area2:.2f} nm^2")
print(f"Molecular volumes: {vol1:.3f}, {vol2:.3f} nm^3")
print(f"Molar masses: {mass1:.1f}, {mass2:.1f} g/mol")
print(f"Azeotrope: x {x_az:.3f}, {weight_percent(x_az):.1f} wt% isopropanol")
print(f"Azeotrope pressure {sum(pressures(x_az)):.1f} Torr")
print(f"Azeotrope departure exponent s {growth:.3f}")
print(f"Largest h on grid {nonideality(grid).max():.3f} (stable below 1)")
print(f"Start: x {x_start:.2f}, {weight_percent(x_start):.1f} wt%")
print(f"Start activity coefficients: {g1:.3f}, {g2:.3f}")
print(f"Start partial pressures: {p1:.1f}, {p2:.1f} Torr")
print(f"Start alpha {alpha(x_start):.3f}, vapour y "
      f"{equilibrium_vapour(x_start):.3f}")
print(f"Water limit: alpha0 {alpha0:.2f}, exponent {alpha0 - 1:.2f}")
print(f"Surface criterion {surface_drive:.3f}, required above B {B:.1f}")
print(f"Surface isopropanol fraction at start {surface_fraction(x_start):.3f}")
print("Rayleigh path: n/n0, V/V0, x, wt% isopropanol, tension (mN/m)")
for fraction in (1, 0.75, 0.5, 0.3, 0.25, 0.2, 0.15, 0.1):
    x = rayleigh_x(fraction)
    print(f"  {fraction:.2f}  {volume_left(fraction, x):.3f}  {x:.3g}  "
          f"{weight_percent(x):.3g}  {tension(x):.1f}")
print(f"Tension doubles at x {x_double:.4f}, n/n0 {n_double:.3f}, "
      f"V/V0 {volume_left(n_double, x_double):.3f}")
print(f"Start tension {s_start:.1f} mN/m = {s_start * to_mev:.2f} meV/A^2")
print(f"Doubled tension {2 * s_start:.1f} mN/m = "
      f"{2 * s_start * to_mev:.2f} meV/A^2")
print(f"Wetting capillary pressure, {gap:.0f} nm gap: start "
      f"{2 * s_start / gap:.2f} MPa, water {2 * sigma2 / gap:.2f} MPa")

# Sizes of neglected effects, using further rough parameters.
print(f"Gas diffusion coefficients: {D1:.2f}, {D2:.2f} cm^2/s")
print(f"Dry still-air boundary x {x_dry:.3f}")
print(f"Critical relative humidity at start {100 * rh_critical:.1f} %")
print(f"At n/n0 0.30: Rayleigh x {rayleigh_x(0.3):.4f}")
print(f"  dry still air x {air_dry:.3f}, tension {tension(air_dry):.1f} mN/m")
print(f"  {100 * humidity:.0f} % humidity x {air_humid:.3g}, tension "
      f"{tension(air_humid):.1f} mN/m")
kelvin = np.exp(-2 * s_start * (vol1 - vol2) / (gap * kT))
print(f"Curvature in gap: alpha factor {kelvin:.3f}, azeotrope x "
      f"{boundary(kelvin):.3f}")
cooling, latent1, latent2 = 10.0, 0.47, 0.456
k_ev = const.k / const.e
cool_factor = np.exp((latent1 - latent2) / k_ev
                     * (1 / T - 1 / (T - cooling)))
print(f"Latent heats: {latent1:.3f}, {latent2:.3f} eV per molecule")
print(f"{cooling:.0f} K cooling: alpha factor {cool_factor:.3f}, azeotrope x "
      f"{boundary(cool_factor):.3f} (fixed A, B)")
tension_slope = 0.15
print(f"Water tension rise on cooling: {tension_slope * cooling:.1f} mN/m "
      f"at {tension_slope:.2f} mN/m per K")
print(f"Vapour share of one atmosphere at start {100 * (p1 + p2) / 760:.1f} %")
layer_mm, liquid_D, film_um = 5.0, 5e-10, 10.0
j1 = D1 * 1e-4 * p1 * torr / (const.k * T * layer_mm * 1e-3)
j2 = D2 * 1e-4 * (p2 - humidity * P2) * torr / (
    const.k * T * layer_mm * 1e-3)
speed = (j1 * vol1 + j2 * vol2) * 1e-27
print(f"Gas layer {layer_mm:.0f} mm: film recession {speed * 1e6:.2f} um/s")
print(f"Liquid diffusion coefficient {liquid_D:.1e} m^2/s")
print(f"Mixing number speed*thickness/D for {film_um:.0f} um film: "
      f"{speed * film_um * 1e-6 / liquid_D:.3f}")
print(f"Mixing number reaches 1 at {liquid_D / speed * 1e6:.0f} um")
print("all tests passed")
```

Output:

```
Inputs: T 298 K; A 2.4, B 1.1; P1 45, P2 24 Torr
Pure tensions: 21, 72 mN/m
Molecular areas: 0.30, 0.10 nm^2
Molecular volumes: 0.127, 0.030 nm^3
Molar masses: 60.1, 18.0 g/mol
Azeotrope: x 0.658, 86.5 wt% isopropanol
Azeotrope pressure 49.2 Torr
Azeotrope departure exponent s 0.420
Largest h on grid 0.903 (stable below 1)
Start: x 0.40, 69.0 wt%
Start activity coefficients: 1.489, 1.472
Start partial pressures: 26.8, 21.2 Torr
Start alpha 1.898, vapour y 0.559
Water limit: alpha0 20.67, exponent 19.67
Surface criterion 1.240, required above B 1.1
Surface isopropanol fraction at start 0.727
Rayleigh path: n/n0, V/V0, x, wt% isopropanol, tension (mN/m)
  1.00  1.000  0.4  69  23.7
  0.75  0.696  0.349  64.1  24.0
  0.50  0.396  0.252  52.9  24.3
  0.30  0.163  0.0754  21.4  27.4
  0.25  0.115  0.0168  5.39  38.6
  0.20  0.087  0.000354  0.118  67.1
  0.15  0.065  1.25e-06  0.000417  72.0
  0.10  0.044  4.3e-10  1.44e-07  72.0
Tension doubles at x 0.0064, n/n0 0.234, V/V0 0.104
Start tension 23.7 mN/m = 1.48 meV/A^2
Doubled tension 47.5 mN/m = 2.96 meV/A^2
Wetting capillary pressure, 20 nm gap: start 2.37 MPa, water 7.20 MPa
Gas diffusion coefficients: 0.10, 0.25 cm^2/s
Dry still-air boundary x 0.324
Critical relative humidity at start 21.3 %
At n/n0 0.30: Rayleigh x 0.0754
  dry still air x 0.526, tension 23.0 mN/m
  45 % humidity x 0.187, tension 24.7 mN/m
Curvature in gap: alpha factor 0.946, azeotrope x 0.629
Latent heats: 0.470, 0.456 eV per molecule
10 K cooling: alpha factor 0.981, azeotrope x 0.648 (fixed A, B)
Water tension rise on cooling: 1.5 mN/m at 0.15 mN/m per K
Vapour share of one atmosphere at start 6.3 %
Gas layer 5 mm: film recession 0.27 um/s
Liquid diffusion coefficient 5.0e-10 m^2/s
Mixing number speed*thickness/D for 10 um film: 0.005
Mixing number reaches 1 at 1844 um
all tests passed
```
